# Gradient stiffness and switching barrier from a quartic Landau wall: verification in Python

```python
"""Inversion of a quartic Landau domain wall.

Result under test: for f(P) = -(alpha/2) P^2 + (beta/4) P^4 and gradient
energy (kappa/2)(dP/dx)^2, a wall P = P0 tanh(x/w) of energy sigma gives
    kappa = 3 sigma w / (4 P0^2),   U = f(0) - f(P0) = 3 sigma / (8 w).
sigma: wall energy per area; w: tanh width; P0: saturation polarization;
kappa: gradient stiffness; U: uniform barrier per volume at zero field.
The tests relax walls numerically from the energy itself. SI units inside.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, curve_fit, minimize_scalar


def invert_wall(sigma, w, p0):
    """Return stiffness, barrier, alpha, beta from the three wall data."""
    kappa = 3 * sigma * w / (4 * p0**2)
    barrier = 3 * sigma / (8 * w)
    alpha = 3 * sigma / (2 * w * p0**2)
    return kappa, barrier, alpha, alpha / p0**2


def quartic(alpha, beta):
    return Polynomial([0, 0, -alpha / 2, 0, beta / 4])


def saturation(f):
    """Outermost real stationary point of the local energy."""
    roots = f.deriv().roots()
    real = np.abs(roots.imag) < 1e-8 * np.max(np.abs(roots))
    return np.max(roots[real].real)


def relax_wall(f, kappa, h, bond_centred=True):
    """Relax an odd wall on sites of spacing h by Newton's method.

    Only the right half is stored; the left half follows by symmetry.
    Returns positions, P, local energy, gradient energy, fitted tanh width.
    """
    ps = saturation(f)
    start_width = ps * np.sqrt(kappa / (2 * (f(0) - f(ps))))
    n = int(np.ceil(14 * start_width / h)) + 12
    x = (np.arange(n) + (0.5 if bond_centred else 1.0)) * h
    p = ps * np.tanh(x / start_width)
    d1, d2 = f.deriv(), f.deriv(2)
    for _ in range(60):
        left = np.r_[-p[0] if bond_centred else 0.0, p[:-1]]
        right = np.r_[p[1:], ps]
        gradient = h * d1(p) + kappa / h * (2 * p - left - right)
        bands = np.zeros((3, n))
        bands[0, 1:] = -kappa / h
        bands[2, :-1] = -kappa / h
        bands[1] = h * d2(p) + 2 * kappa / h
        if bond_centred:
            bands[1, 0] += kappa / h
        step = solve_banded((1, 1), bands, -gradient)
        p = p + step
        if np.max(np.abs(step)) < 1e-11 * ps:
            break
    else:
        raise RuntimeError("wall relaxation did not converge")
    local = 2 * h * np.sum(f(p) - f(ps))
    bonds = 2 * np.sum(np.diff(np.r_[p, ps])**2)
    if bond_centred:
        bonds += (2 * p[0])**2
    else:
        bonds += 2 * p[0]**2
        local += h * (f(0) - f(ps))
    scale, _ = curve_fit(lambda s, q: np.tanh(s / (q * start_width)),
                         x, p / ps, p0=[1.0])
    return x, p, local, kappa / (2 * h) * bonds, scale[0] * start_width


# Test 1: unrelated coefficients -> numerical wall -> inversion
true_alpha, true_beta, true_kappa = 1.7, 0.6, 2.3
well = quartic(true_alpha, true_beta)
bottom = minimize_scalar(well, bounds=(0.1, 5), method="bounded",
                         options={"xatol": 1e-10})
x, p, local, grad, width = relax_wall(well, true_kappa, 0.03)
found = invert_wall(local + grad, width, bottom.x)
true_values = (true_kappa, well(0) - bottom.fun, true_alpha, true_beta)
# tolerance: second-order error of the grid, (spacing/width)^2
assert np.allclose(found, true_values, rtol=1e-3)
assert abs(local / grad - 1) < 1e-3
assert np.max(np.abs(p / bottom.x - np.tanh(x / width))) < 1e-3
inversion_error = np.max(np.abs(np.array(found) / true_values - 1))

# Worked example: rough values for a diffuse hafnia wall
sigma, w, p0 = 0.100, 0.5e-9, 0.25
cell, cell_volume, temperature = 0.5e-9, 0.13e-27, 300.0
kappa, barrier, alpha, beta = invert_wall(sigma, w, p0)
well = quartic(alpha, beta)
assert abs((well(0) - well(p0)) / barrier - 1) < 1e-10
_, _, local, grad, width_back = relax_wall(well, kappa, w / 60)
sigma_back = local + grad
assert abs(sigma_back / sigma - 1) < 1e-3
assert abs(width_back / w - 1) < 1e-3

# Coercive field for uniform reversal: extremum of the field E = df/dP
coercive = sigma / (np.sqrt(3) * w * p0)
extremum = minimize_scalar(well.deriv(), bounds=(0, p0), method="bounded",
                           options={"xatol": 1e-10})
assert abs(-extremum.fun / coercive - 1) < 1e-7

# Width convention: half maximum of the slope, by finite differences


def slope(s):
    return (np.tanh(s + 1e-5) - np.tanh(s - 1e-5)) / 2e-5


fwhm_factor = 2 * brentq(lambda s: slope(s) - slope(0) / 2, 0.1, 3)
assert abs(fwhm_factor - 2 * np.arccosh(np.sqrt(2))) < 1e-6
kappa_wrong, barrier_wrong, _, _ = invert_wall(sigma, fwhm_factor * w, p0)

# Neglected effect: lattice. Chain with unit spacing, unit barrier, P0 = 1
unit_well = Polynomial([1, 0, -2, 0, 1])


def chain_with_width(target):
    """Chain whose fitted width is target; ratios true/continuum, pinning."""
    def mismatch(r):
        return relax_wall(unit_well, 2 * r**2, 1.0)[4] - target
    r = brentq(mismatch, 0.2, 2 * target + 1, xtol=1e-9)
    _, _, loc, gra, wid = relax_wall(unit_well, 2 * r**2, 1.0)
    _, _, loc_s, gra_s, _ = relax_wall(unit_well, 2 * r**2, 1.0, False)
    k_app, u_app, _, _ = invert_wall(loc + gra, wid, 1.0)
    pinning = (loc_s + gra_s) / (loc + gra) - 1
    return 1 / u_app, 2 * r**2 / k_app, pinning


wide_u, wide_k, wide_pin = chain_with_width(8.0)
assert abs(wide_u - 1) < 5e-3 and abs(wide_k - 1) < 5e-3
assert abs(wide_pin) < 1e-6
chain_u, chain_k, chain_pin = chain_with_width(w / cell)
sharp_w = 0.25e-9
sharp_u, sharp_k, sharp_pin = chain_with_width(sharp_w / cell)
sharp_barrier = invert_wall(sigma, sharp_w, p0)[1]

# Neglected effect: sixth-order well (1-p^2)^2 (1+p^2), barrier 1
sixth = unit_well * Polynomial([1, 0, 1])
_, _, local, grad, width6 = relax_wall(sixth, 2.0, 0.02)
sixth_ratio = invert_wall(local + grad, width6, 1.0)[1] / (sixth(0) - sixth(1))

# Neglected effect: dielectric layer in series, electrodes short-circuited
film, layer, eps_layer = 10e-9, 0.5e-9, 20.0


def energy_with_layer(pol):
    """Landau plus field energy per film volume, fields from Maxwell."""
    system = np.array([[film, layer],
                       [const.epsilon_0, -const.epsilon_0 * eps_layer]])
    e_film, e_layer = np.linalg.solve(system, [0.0, -pol])
    field = const.epsilon_0 / 2 * (e_film**2
                                   + eps_layer * e_layer**2 * layer / film)
    return well(pol) + field


depol = layer / (const.epsilon_0 * (eps_layer * film + layer))
layer_min = minimize_scalar(energy_with_layer, bounds=(0.01, 0.4),
                            method="bounded", options={"xatol": 1e-9})
layer_barrier = energy_with_layer(0.0) - layer_min.fun
assert abs(layer_barrier / (barrier * (1 - depol / alpha)**2) - 1) < 1e-6

# Neglected effect: nucleation of a cylinder through the film
field = 1e8
radius = sigma / (2 * p0 * field)
nucleus = np.pi * film * sigma**2 / (2 * p0 * field)
peak = minimize_scalar(
    lambda s: -(2 * np.pi * s * sigma - 2 * p0 * field * np.pi * s**2
                * 1e-9) * 1e-9 * film / const.e,
    bounds=(0.01, 20), method="bounded", options={"xatol": 1e-8})
assert abs(peak.x * 1e-9 / radius - 1) < 1e-5
assert abs(-peak.fun * const.e / nucleus - 1) < 1e-8
tilted = well - Polynomial([0, field])
stationary = np.sort(tilted.deriv().roots().real)
barrier_at_field = tilted(stationary[1]) - tilted(stationary[0])
cube = film**3
assert nucleus < barrier_at_field * cube

mev = 1e3 / const.e
thermal = const.k * temperature
breakdown = 4e8
print(f"Test inversion, largest relative error: {inversion_error:.1e}")
print(f"Input wall energy sigma: {sigma*1e3:.0f} mJ/m^2")
print(f"Input tanh width w: {w*1e9:.2f} nm")
print(f"Input saturation polarization P0: {p0*100:.0f} uC/cm^2")
print(f"Gradient stiffness kappa: {kappa:.3e} J m^3/C^2")
print(f"Uniform barrier U: {barrier:.3e} J/m^3")
print(f"Uniform barrier U: {barrier*1e-27*mev:.1f} meV/nm^3")
print(f"Coefficient alpha: {alpha:.3e} J m/C^2")
print(f"Coefficient beta: {beta:.3e} J m^5/C^4")
print(f"Wall energy recovered numerically: {sigma_back*1e3:.3f} mJ/m^2")
print(f"Width recovered numerically: {width_back*1e9:.4f} nm")
print(f"Uniform coercive field: {coercive/1e8:.2f} MV/cm")
print(f"Rough breakdown field assumed: {breakdown/1e8:.0f} MV/cm")
print(f"Slope FWHM divided by w: {fwhm_factor:.4f}")
print(f"Slope FWHM of this wall: {fwhm_factor*w*1e9:.3f} nm")
print(f"U if FWHM is misread as w: {barrier_wrong:.3e} J/m^3")
print(f"kappa if FWHM is misread as w: {kappa_wrong:.3e} J m^3/C^2")
print(f"Lattice spacing assumed: {cell*1e9:.2f} nm")
print(f"Chain/continuum barrier, w=0.50 nm: {chain_u:.4f}")
print(f"Chain/continuum stiffness, w=0.50 nm: {chain_k:.4f}")
print(f"Site minus bond wall energy, w=0.50 nm: {chain_pin*100:.3f} %")
print(f"Continuum barrier, w=0.25 nm: {sharp_barrier:.3e} J/m^3")
print(f"Chain/continuum barrier, w=0.25 nm: {sharp_u:.4f}")
print(f"Chain/continuum stiffness, w=0.25 nm: {sharp_k:.4f}")
print(f"Site minus bond wall energy, w=0.25 nm: {sharp_pin*100:.2f} %")
print(f"Chain/continuum barrier, w=8 spacings: {wide_u:.5f}")
print(f"Sixth-order well, inferred/true barrier: {sixth_ratio:.4f}")
print(f"Film thickness: {film*1e9:.0f} nm")
print(f"Series layer thickness: {layer*1e9:.1f} nm")
print(f"Series layer relative permittivity: {eps_layer:.0f}")
print(f"Depolarizing coefficient c/alpha: {depol/alpha:.4f}")
print(f"Barrier with series layer: {layer_barrier:.3e} J/m^3")
print(f"Barrier with layer / U: {layer_barrier/barrier:.4f}")
print(f"Applied field for nucleation: {field/1e8:.1f} MV/cm")
print(f"Critical nucleus radius: {radius*1e9:.2f} nm")
print(f"Nucleation barrier: {nucleus/const.e:.1f} eV")
print(f"Nucleation barrier / kT: {nucleus/thermal:.0f}")
print(f"Uniform barrier at that field: {barrier_at_field:.3e} J/m^3")
print(f"Same, 10 nm cube: {barrier_at_field*cube/const.e:.0f} eV")
print(f"Zero-field barrier, 10 nm cube: {barrier*cube/const.e:.0f} eV")
print(f"Cell volume assumed: {cell_volume*1e27:.2f} nm^3")
print(f"Zero-field barrier per cell: {barrier*cell_volume*mev:.1f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal*mev:.1f} meV")
print("verified")
```

Output:

```
Test inversion, largest relative error: 4.2e-05
Input wall energy sigma: 100 mJ/m^2
Input tanh width w: 0.50 nm
Input saturation polarization P0: 25 uC/cm^2
Gradient stiffness kappa: 6.000e-10 J m^3/C^2
Uniform barrier U: 7.500e+07 J/m^3
Uniform barrier U: 468.1 meV/nm^3
Coefficient alpha: 4.800e+09 J m/C^2
Coefficient beta: 7.680e+10 J m^5/C^4
Wall energy recovered numerically: 99.999 mJ/m^2
Width recovered numerically: 0.5000 nm
Uniform coercive field: 4.62 MV/cm
Rough breakdown field assumed: 4 MV/cm
Slope FWHM divided by w: 1.7627
Slope FWHM of this wall: 0.881 nm
U if FWHM is misread as w: 4.255e+07 J/m^3
kappa if FWHM is misread as w: 1.058e-09 J m^3/C^2
Lattice spacing assumed: 0.50 nm
Chain/continuum barrier, w=0.50 nm: 0.9065
Chain/continuum stiffness, w=0.50 nm: 1.1868
Site minus bond wall energy, w=0.50 nm: 1.363 %
Continuum barrier, w=0.25 nm: 1.500e+08 J/m^3
Chain/continuum barrier, w=0.25 nm: 0.8719
Chain/continuum stiffness, w=0.25 nm: 1.6939
Site minus bond wall energy, w=0.25 nm: 22.04 %
Chain/continuum barrier, w=8 spacings: 0.99909
Sixth-order well, inferred/true barrier: 1.1953
Film thickness: 10 nm
Series layer thickness: 0.5 nm
Series layer relative permittivity: 20
Depolarizing coefficient c/alpha: 0.0587
Barrier with series layer: 6.646e+07 J/m^3
Barrier with layer / U: 0.8861
Applied field for nucleation: 1.0 MV/cm
Critical nucleus radius: 2.00 nm
Nucleation barrier: 39.2 eV
Nucleation barrier / kT: 1517
Uniform barrier at that field: 5.159e+07 J/m^3
Same, 10 nm cube: 322 eV
Zero-field barrier, 10 nm cube: 468 eV
Cell volume assumed: 0.13 nm^3
Zero-field barrier per cell: 60.9 meV
Temperature: 300 K
Thermal energy kT: 25.9 meV
verified
```
